# Back Stress and Thermomigration in a Blocked Metal Line: a numerical check

```python
"""
Result under test: in a metal line with blocked ends, back stress halts
thermomigration within a stress-difference limit S_MAX if and only if
    T_hot - T_cold <= T_cold * (exp(OMEGA*S_MAX/|Q|) - 1),
whatever the line length, diffusivity or monotone temperature profile.
Symbols (SI inside the program):
  OMEGA atomic volume; Q effective heat of transport (positive: atoms
  drift to the cold end); stress positive in tension; B_MOD effective
  modulus of the confined line; D = D0*exp(-E_ACT/(k*T)) diffusivity.
  Atom flux J = D/(OMEGA*k*T) * (OMEGA*dstress/dx - Q*(dT/dx)/T).
  Atom conservation: dstress/dt = B_MOD*OMEGA*dJ/dx.
The tests relax a finite-volume model of these two laws, and also find
the zero of the flux between ends clamped at the stress limit.
Material parameters are round, rough values for an aluminium interconnect.
"""
import numpy as np
from scipy.constants import k as KB, e as EV
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

OMEGA = 0.017e-27
Q = 0.10 * EV
S_MAX = 100e6
T_COLD = 400.0
B_MOD = 50e9
D0 = 1e-8
E_ACT = 0.80 * EV
MICRON, DAY, MPA = 1e-6, 86400.0, 1e6


def linear(s):
    return s


def curved(s):
    return s**2


def steep(s):
    return 0.5 * (1 + np.tanh((s - 0.5) / 0.12) / np.tanh(0.5 / 0.12))


def diffusivity(T):
    return D0 * np.exp(-E_ACT / (KB * T))


def discretize(length, dT, profile, n):
    """Node temperatures, face conductances and thermal flux on faces."""
    s = np.linspace(0, 1, n + 1)
    T = T_COLD + dT * profile(s)
    T_face = T_COLD + dT * profile(0.5 * (s[1:] + s[:-1]))
    h = length / n
    mobility = diffusivity(T_face) / (OMEGA * KB * T_face)
    conductance = mobility * OMEGA / h
    thermal_flux = -mobility * Q * np.diff(T) / (h * T_face)
    return T, conductance, thermal_flux, h


def relax(length, dT, profile=linear, n=160, thermoelastic=0.0):
    """Blocked line, exact in time; returns history function and data."""
    T, g, thermal_flux, h = discretize(length, dT, profile, n)
    grad = np.diff(np.eye(n + 1), axis=0)
    volume = np.full(n + 1, h)
    volume[[0, -1]] = h / 2
    w = 1 / np.sqrt(volume)
    matrix = -B_MOD * OMEGA * grad.T @ (g[:, None] * grad)
    source = -B_MOD * OMEGA * grad.T @ thermal_flux
    rates, modes = eigh(w[:, None] * matrix * w[None, :])
    start = -thermoelastic * (T - T.mean())
    a0 = modes.T @ (start / w)
    f = modes.T @ (source * w)
    r = rates[:-1]

    def stress(t):
        t = np.atleast_1d(t)
        a = np.empty((n + 1, t.size))
        rt = r[:, None] * t
        a[:-1] = a0[:-1, None] * np.exp(rt)
        a[:-1] += f[:-1, None] * np.expm1(rt) / r[:, None]
        a[-1] = a0[-1]          # uniform mode: conserved atom number
        return w[:, None] * (modes @ a)

    def flux(values):
        return g * np.diff(values) + thermal_flux

    return stress, flux, T, -1 / r[-1]


def spread(values):
    return values.max(axis=0) - values.min(axis=0)


def clamped_flux(length, dT, profile=linear, n=160):
    """Steady flux when hot-end minus cold-end stress is held at S_MAX."""
    _, g, thermal_flux, _ = discretize(length, dT, profile, n)
    grad = np.diff(np.eye(n + 1), axis=0)
    matrix = grad.T @ (g[:, None] * grad)
    rhs = -grad.T @ thermal_flux
    values = np.zeros(n + 1)
    values[-1] = S_MAX
    inner = slice(1, n)
    values[inner] = np.linalg.solve(
        matrix[inner, inner], rhs[inner] - matrix[inner, -1] * S_MAX)
    return np.mean(g * np.diff(values) + thermal_flux)


def first_passage(length, dT, n):
    """First time at which the stress spread reaches S_MAX."""
    stress, _, _, tau = relax(length, dT, n=n)
    times = tau * np.geomspace(1e-5, 30, 400)
    over = spread(stress(times)) > S_MAX
    assert over.any() and not over[0]
    i = int(np.argmax(over))
    return brentq(lambda t: spread(stress(t))[0] - S_MAX,
                  times[i - 1], times[i])


# Derived formula for the critical temperature difference
x = OMEGA * S_MAX / Q
dT_crit = T_COLD * np.expm1(x)

# Threshold found from the sign change of the flux between clamped ends
roots = []
for length in (20 * MICRON, 500 * MICRON):
    for profile in (linear, curved, steep):
        root = brentq(lambda d: clamped_flux(length, d, profile), 5, 150)
        roots.append(root)
        assert abs(root / dT_crit - 1) < 1e-3   # grid error
        mean_T = T_COLD + root / 2
        assert abs(root / (2 * mean_T * np.tanh(x / 2)) - 1) < 1e-3

# Below threshold: flux dies, final stress obeys the logarithm, and the
# spread never exceeds its final value, for all lengths and profiles
dT_low = 0.8 * dT_crit
final_formula = Q / OMEGA * np.log1p(dT_low / T_COLD)
taus, finals, peaks, dips = {}, [], [], []
for microns in (20, 100, 500):
    for profile in (linear, curved, steep):
        stress, flux, T, tau = relax(microns * MICRON, dT_low, profile)
        history = stress(tau * np.geomspace(1e-5, 30, 300))
        last = history[:, -1]
        finals.append(last[-1] - last[0])
        peaks.append(spread(history).max())
        assert abs(finals[-1] / final_formula - 1) < 1e-3
        assert peaks[-1] < final_formula * (1 + 1e-3)
        assert peaks[-1] < S_MAX
        initial_flux = np.abs(flux(np.zeros_like(last))).max()
        assert np.abs(flux(last)).max() < 1e-6 * initial_flux
        steady_steps = Q / OMEGA * np.diff(np.log(T))
        excess = np.diff(history, axis=0) - steady_steps[:, None]
        assert excess.max() < 1e-4 * final_formula
        if profile is linear:
            taus[microns] = tau
            dips.append(np.diff(history, axis=0).min())
# The transient stress profile is not monotone, so the bound is not trivial
assert min(dips) < -1e-4 * final_formula

# Above threshold: the limit is reached in a finite time growing as L^2
dT_high = 1.2 * dT_crit
high_formula = Q / OMEGA * np.log1p(dT_high / T_COLD)
t20 = first_passage(20 * MICRON, dT_high, 160)
t100 = first_passage(100 * MICRON, dT_high, 120)
assert abs(t100 / t20 / 25 - 1) < 0.01

# Flux between clamped ends above threshold, against the closed expression
drift = {}
for microns in (20, 100):
    length = microns * MICRON

    def resistance(s):
        T = T_COLD + dT_high * s
        return OMEGA * KB * T / diffusivity(T)

    total = length * quad(resistance, 0, 1)[0]
    predicted = (OMEGA * S_MAX - Q * np.log1p(dT_high / T_COLD)) / total
    solved = clamped_flux(length, dT_high)
    assert abs(solved / predicted - 1) < 2e-3
    drift[microns] = -solved * OMEGA
assert abs(drift[20] / drift[100] / 5 - 1) < 1e-3

# Neglected effects, with rough coefficients
thermo = 2.0e6               # thermoelastic stress per kelvin, Pa/K
stress, _, T, tau = relax(100 * MICRON, dT_low, thermoelastic=thermo)
warm = stress(tau * np.geomspace(1e-5, 30, 400))
warm_start = thermo * dT_low
warm_peak = max(warm_start, spread(warm).max())
warm_final = warm[-1, -1] - warm[0, -1]
assert abs(warm_final / final_formula - 1) < 1e-3
assert warm_peak <= (final_formula + warm_start) * (1 + 1e-3)

softening = 0.002            # fractional loss of the limit per kelvin
dT_soft = brentq(lambda d: Q * np.log1p(d / T_COLD)
                 - OMEGA * S_MAX * (1 - softening * d), 1, 150)


def drive_with_variable_q(d):
    return quad(lambda T: (Q + KB * (T - T_COLD)) / T,
                T_COLD, T_COLD + d)[0]


dT_varq = brentq(lambda d: drive_with_variable_q(d) - OMEGA * S_MAX, 1, 150)
dT_half_q = T_COLD * np.expm1(2 * x)
dT_double_q = T_COLD * np.expm1(x / 2)
# The effective charge number includes the electron wind. Without a current
# the smaller ion charge applies, so the thermoelectric share is an upper
# estimate.
charge_number, seebeck, resistivity = 4.0, 2e-6, 4e-8
seebeck_share = charge_number * EV * seebeck * dT_crit / (OMEGA * S_MAX)
j_ten = 0.1 * OMEGA * S_MAX / (charge_number * EV * resistivity * 1e-4)
elastic_share = S_MAX / (2 * B_MOD)
T_mid = T_COLD + dT_crit / 2
melting = 930.0


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("INPUTS (round, rough values)")
show("atomic volume", OMEGA * 1e27, "nm^3")
show("heat of transport", Q / EV, "eV")
show("stress-difference limit", S_MAX / MPA, "MPa")
show("cold-end temperature", T_COLD, "K")
show("effective modulus", B_MOD / 1e9, "GPa")
show("diffusivity prefactor", D0 * 1e4, "cm^2/s")
show("activation energy", E_ACT / EV, "eV")
print("THRESHOLD")
show("limit times atomic volume", OMEGA * S_MAX / EV, "eV")
show("ratio to heat of transport", x, "")
show("critical temperature difference", dT_crit, "K", ".2f")
show("small-argument estimate", T_COLD * x, "K", ".2f")
show("lowest root, clamped-end solves", min(roots), "K", ".2f")
show("highest root, clamped-end solves", max(roots), "K", ".2f")
show("critical gradient, 20 um", dT_crit / 20, "K/um", ".3f")
show("critical gradient, 100 um", dT_crit / 100, "K/um", ".3f")
print("BELOW THRESHOLD (0.8 of critical)")
show("temperature difference", dT_low, "K", ".2f")
show("final stress difference, formula", final_formula / MPA, "MPa", ".2f")
show("lowest simulated final value", min(finals) / MPA, "MPa", ".2f")
show("highest simulated final value", max(finals) / MPA, "MPa", ".2f")
show("largest spread at any time", max(peaks) / MPA, "MPa", ".2f")
show("relaxation time, linear profile, 20 um", taus[20] / DAY, "days", ".3g")
show("relaxation time, linear profile, 100 um", taus[100] / DAY, "days", ".3g")
print("ABOVE THRESHOLD (1.2 of critical, linear profile)")
show("temperature difference", dT_high, "K", ".2f")
show("stress difference needed to halt", high_formula / MPA, "MPa", ".2f")
show("time to reach limit, 20 um", t20 / DAY, "days", ".3g")
show("time to reach limit, 100 um", t100 / DAY, "days", ".3g")
show("clamped-end drift, 20 um", drift[20] * 1e9 * DAY, "nm/day", ".3g")
show("clamped-end drift, 100 um", drift[100] * 1e9 * DAY, "nm/day", ".3g")
print("NEGLECTED EFFECTS (rough coefficients)")
show("thermoelastic coefficient", thermo / MPA, "MPa/K")
show("thermoelastic initial spread", warm_start / MPA, "MPa", ".1f")
show("largest spread from that start", warm_peak / MPA, "MPa", ".1f")
show("final difference from that start", warm_final / MPA, "MPa", ".2f")
show("softening of limit", softening * 100, "%/K")
show("critical difference with softening", dT_soft, "K", ".1f")
show("critical difference, Q* rising k per K", dT_varq, "K", ".1f")
show("critical difference, Q* halved", dT_half_q, "K", ".1f")
show("critical difference, Q* doubled", dT_double_q, "K", ".1f")
show("effective charge number (magnitude)", charge_number, "")
show("Seebeck coefficient (magnitude)", seebeck * 1e6, "uV/K")
show("thermoelectric share, upper estimate", seebeck_share * 100, "%", ".2g")
show("resistivity", resistivity * 1e8, "uOhm cm")
show("current for 10% share, 100 um", j_ten / 1e7, "kA/cm^2", ".2g")
show("elastic-energy share at limit stress", elastic_share * 100, "%", ".2g")
show("limit energy over kT (rates only)", OMEGA * S_MAX / KB / T_mid, "", ".2f")
show("hot end over melting temperature",
     (T_COLD + dT_crit) / melting, "", ".2f")
print("ALL CHECKS PASSED")
```

Running it gives:

```
INPUTS (round, rough values)
atomic volume: 0.017 nm^3
heat of transport: 0.1 eV
stress-difference limit: 100 MPa
cold-end temperature: 400 K
effective modulus: 50 GPa
diffusivity prefactor: 0.0001 cm^2/s
activation energy: 0.8 eV
THRESHOLD
limit times atomic volume: 0.01061 eV
ratio to heat of transport: 0.1061
critical temperature difference: 44.78 K
small-argument estimate: 42.44 K
lowest root, clamped-end solves: 44.78 K
highest root, clamped-end solves: 44.78 K
critical gradient, 20 um: 2.239 K/um
critical gradient, 100 um: 0.448 K/um
BELOW THRESHOLD (0.8 of critical)
temperature difference: 35.82 K
final stress difference, formula: 80.83 MPa
lowest simulated final value: 80.83 MPa
highest simulated final value: 80.83 MPa
largest spread at any time: 80.83 MPa
relaxation time, linear profile, 20 um: 1.56 days
relaxation time, linear profile, 100 um: 38.9 days
ABOVE THRESHOLD (1.2 of critical, linear profile)
temperature difference: 53.73 K
stress difference needed to halt: 118.79 MPa
time to reach limit, 20 um: 1.81 days
time to reach limit, 100 um: 45.3 days
clamped-end drift, 20 um: 0.619 nm/day
clamped-end drift, 100 um: 0.124 nm/day
NEGLECTED EFFECTS (rough coefficients)
thermoelastic coefficient: 2 MPa/K
thermoelastic initial spread: 71.6 MPa
largest spread from that start: 80.8 MPa
final difference from that start: 80.83 MPa
softening of limit: 0.2 %/K
critical difference with softening: 40.9 K
critical difference, Q* rising k per K: 43.9 K
critical difference, Q* halved: 94.6 K
critical difference, Q* doubled: 21.8 K
effective charge number (magnitude): 4
Seebeck coefficient (magnitude): 2 uV/K
thermoelectric share, upper estimate: 3.4 %
resistivity: 4 uOhm cm
current for 10% share, 100 um: 6.6 kA/cm^2
elastic-energy share at limit stress: 0.1 %
limit energy over kT (rates only): 0.29
hot end over melting temperature: 0.48
ALL CHECKS PASSED
```
